**Plasmon-pole pairing kernel of superconducting density functional theory and its effect on Tc**

For a screened interaction W(iν) = W(0) + a[2/Ω − 2Ω/(ν²+Ω²)], the Akashi–Arita kernel is ΔK(ξ,ξ′) = a[2/Ω − L], with L = ∫₀^β D g_x g_y dτ, D = cosh Ω(β/2−τ)/sinh(βΩ/2), g_x = sinh x(β/2−τ)/sinh(βx/2), x = |ξ|, y = |ξ′|, in Hartree units. With λ_pl = 2Na/Ω, pair amplitude χ = Δ tanh(βξ/2)/2ξ and Φ(τ) = ∫χ g dξ, the top eigenvalue Λ of the linearized gap equation obeys dΛ/dλ_pl = (Ω/2)∫D[Φ(τ)² − Φ(0)²]dτ at fixed Z, and only pairs of energies with opposite gap sign contribute positively. The program asserts that the closed form matches double Matsubara sums, the Fermi–Bose form and a finite-difference derivative of the anomalous free energy, that the pole form matches the RPA electron gas at small q, and that ΔK is positive, bounded, increasing and has the stated limits. For a model band with constant density of states (half-width 0.4 Ha, phonon 10⁻³ Ha, λ = 0.6, μ = 0.3, Ω = 0.3 Ha, λ_pl = 0.5, model Z) it asserts agreement of three evaluations of the slope, the signs of the sign-resolved blocks, the lower bound Λ ≥ 1 + λ_pl·slope, the loss for a nodeless gap at weak λ_pl, and the criterion ∫Δdξ < 0 for large Ω. The output shows Tc rising from 2.68 K to 6.04 K, reaching 12.65 K with opposite-sign blocks alone, and falling to 1.70 K with same-sign blocks alone and to 1.31 K with a static μ + λ_pl. At μ = 0 the Tc ratio is 0.9985 for λ_pl = 0.01 but 1.46 for λ_pl = 0.5. A constant addition of 0.283 to Z cancels the gain, and the low-frequency Migdal value 0.286 of the omitted plasmon mass term, applied as a constant at all energies, gives 2.66 K. This near-cancellation is accidental: it does not persist at other Ω, and at Ω = 0.3 Ha the sign of the small net change in Tc depends on how the mass term varies with energy.

## Numerical verification

```python
# Under test: SCDFT pairing kernel of a plasmon pole (Hartree units, k_B=1, b=1/(2T)).
# W(i nu) = W0 + a[2/Om - 2 Om/(nu^2+Om^2)]  gives  dK(xi,xi') = a[2/Om - L(x,y)],
# x=|xi|, y=|xi'|, L = int_0^beta D g_x g_y dtau, D = cosh(Om(b-tau))/sinh(b Om),
# g_x = sinh(x(b-tau))/sinh(b x).  lam_pl = 2 N a/Om, so N dK = lam_pl (1 - Om L/2).
# Gap equation (1+Z)Delta = -int N K chi', chi = Delta tanh(b xi)/(2 xi); top eigenvalue
# Lam(Tc)=1; dLam/dlam_pl = (Om/2) int D [Phi(tau)^2-Phi(0)^2], Phi = int chi g dxi.
# dK raises Tc only through pairs of energies with opposite gap sign.
import numpy as np
from functools import lru_cache
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
from numpy.polynomial.legendre import leggauss
KEL = pc['hartree-kelvin relationship'][0]

def gauss(lo, hi, n):
    t, w = leggauss(n)
    return 0.5*(hi-lo)*t + 0.5*(hi+lo), 0.5*(hi-lo)*w

def L(x, y, Om, T):  # closed form, overflow-free, x,y>0
    h = lambda c: -np.expm1(-np.maximum(abs(c), 1e-300)/T)/np.maximum(abs(c), 1e-300)
    tot = (h(Om+x+y) + np.exp(-np.minimum(Om, x+y)/T)*h(Om-x-y)
           - np.exp(-np.minimum(y, Om+x)/T)*h(Om+x-y)
           - np.exp(-np.minimum(x, Om+y)/T)*h(Om-x+y))
    return -2*tot/(np.expm1(-Om/T)*np.expm1(-x/T)*np.expm1(-y/T))

def I_fun(a, c, Om):  # Fermi-Bose function of the kernel at T=1
    pre = 1/((np.exp(a)+1)*(np.exp(c)+1)*np.expm1(Om))
    return pre*((np.exp(a)-np.exp(c+Om))/(a-c-Om) - (np.exp(c)-np.exp(a+Om))/(a-c+Om))

# RPA electron gas by quadrature against the pole form
rs = 3.0; kF = (9*np.pi/4)**(1/3)/rs; wp = np.sqrt(3/rs**3)
kk, wk = gauss(0, kF, 60); cc, wc = gauss(-1, 1, 60)
def inv_eps(q, nu):
    dE = q*np.outer(kk, cc) + q*q/2
    chi0 = -4/(4*np.pi**2)*((wk*kk**2) @ (dE/(nu*nu+dE**2)) @ wc)
    return 1/(1 - 4*np.pi/q**2*chi0)
err_rpa = max(abs(inv_eps(0.02*kF, n)*(n*n+wp*wp)/n**2 - 1) for n in (wp/2, wp, 2*wp))
assert err_rpa < 5e-3      # dispersion correction ~ (q vF/nu)^2
assert np.all(np.diff([inv_eps(kF, n) for n in np.linspace(0.1, 3, 20)]) > 0)
print(f"RPA rs={rs:.0f} bohr: wp={wp:.4f} Ha, pole-form rel. error at q=0.02kF {err_rpa:.1e}")

# double Matsubara sums at T=1 against both closed forms
NM = 1000; wn = np.pi*(2*np.arange(-NM, NM)+1); cut = 2*np.pi*NM
full_sum = lambda E: np.sum(1/(wn**2+E*E)) + np.arctan(E/cut)/(np.pi*E)
err_m = err_i = 0.0
for Om in (0.7, 20.0):
    Dm = 2*Om/((wn[:, None]-wn[None, :])**2 + Om**2)
    for a, c in ((0.05, 0.31), (1.3, -4.1), (-12.0, 9.5), (30.0, 2.2)):
        P = lambda e: 2*e/(wn**2+e*e)/np.tanh(e/2)
        direct = P(a) @ Dm @ P(c)
        viaI = -2*(I_fun(a, c, Om)-I_fun(a, -c, Om))/(np.tanh(a/2)*np.tanh(c/2))
        err_m = max(err_m, abs(L(abs(a), abs(c), Om, 1.0)/direct-1))
        err_i = max(err_i, abs(viaI/direct-1))
        assert abs(2*abs(a)*full_sum(abs(a))/np.tanh(abs(a)/2)-1) < 1e-8
assert err_m < 1e-6 and err_i < 1e-6    # truncation ~ cutoff^-3
print(f"Matsubara vs sinh form, rel. error {err_m:.1e}; vs I form {err_i:.1e}")

# kernel as mixed derivative of the anomalous free energy in chi (two levels, Om=20)
W0, amp, lev, hh = 0.4, 3.0, (1.3, -4.1), 1e-5
def free(c1, c2):
    Es, Ds = [], []
    for xi, ch in zip(lev, (c1, c2)):
        d = brentq(lambda d: d*np.tanh(np.hypot(xi, d)/2)/(2*np.hypot(xi, d))-ch,
                   -1, 1, xtol=1e-18, rtol=1e-14)
        Es.append(np.hypot(xi, d)); Ds.append(d)
    const = (W0+2*amp/Om)*full_sum(Es[0])*full_sum(Es[1])
    dyn = amp*((1/(wn**2+Es[0]**2)) @ Dm @ (1/(wn**2+Es[1]**2)))
    return 2*Ds[0]*Ds[1]*(const-dyn)
K_fd = (free(hh, hh)-free(hh, -hh)-free(-hh, hh)+free(-hh, -hh))/(8*hh*hh)
K_cf = W0 + amp*(2/Om - L(1.3, 4.1, Om, 1.0))
assert abs(K_fd/K_cf-1) < 1e-6
print(f"T=1,W0={W0},a={amp},Om={Om},xi={lev}: K from F {K_fd:.7f}, formula {K_cf:.7f}")

# model
EB, WPH, LAM, MU, OM, LPL, T0 = 0.4, 1e-3, 0.6, 0.3, 0.3, 0.5, 5e-6
print(f"inputs: E_b={EB} Ha, w_ph={WPH} Ha, lambda={LAM}, mu={MU}, Om={OM} Ha, lam_pl={LPL}")
def make_grid(split, n=80):
    us, ue = np.arcsinh(split/T0), np.arcsinh(EB/T0)
    (u1, w1), (u2, w2) = gauss(0, us, n), gauss(us, ue, n)
    u, w = np.r_[u1, u2], np.r_[w1, w2]
    return T0*np.sinh(u), T0*np.cosh(u)*w, np.r_[np.ones(n), -np.ones(n)]
rep = lambda x, y, T, Om=OM: 1 - 0.5*Om*L(x, y, Om, T)     # N dK / lam_pl
def solve(T, grid, mu=MU, lpl=0.0, block=0, dZ=0.0):
    x, dx, sg = grid
    K = mu - 0.5*LAM*WPH*L(x[:, None], x[None, :], WPH, T)
    if lpl != 0:
        R = rep(x[:, None], x[None, :], T)
        K = K + lpl*(R if block == 0 else R*(np.outer(sg, sg) == block))
    q = dx*np.tanh(x/(2*T))/x
    r = np.sqrt(q/(1 + LAM*WPH/(WPH+x) + dZ))
    M = -r[:, None]*K*r[None, :]
    ev, u = eigh(0.5*(M+M.T), subset_by_index=[len(x)-1, len(x)-1])
    chi = u[:, 0]*r*np.sign(u[0, 0])        # chi times quadrature weight
    return ev[0], chi, chi/q
def Tc(grid, **kw):
    return np.exp(brentq(lambda t: solve(np.exp(t), grid, **kw)[0]-1,
                         np.log(1e-6), np.log(5e-4), xtol=1e-12))
show = lambda s, T: print(f"{s}: Tc = {T:.5e} Ha = {T*KEL:.3f} K")

g = make_grid(5e-3); Tc0 = Tc(g); _, chi, gap = solve(Tc0, g)
assert np.sum(np.diff(np.sign(gap)) != 0) == 1 and gap[-1] < 0
node = brentq(lambda e: (MU-0.5*LAM*WPH*L(e, g[0], WPH, Tc0)) @ chi, 1e-4, 0.2)
g = make_grid(node); x, dx, sg = g
assert abs(Tc(g)/Tc0-1) < 1e-6 and abs(Tc(make_grid(node, 110))/Tc0-1) < 1e-6
Tc0 = Tc(g); _, chi, gap = solve(Tc0, g)
assert np.all(np.sign(gap) == sg)
show("static Coulomb only", Tc0)
print(f"gap node at {node:.5f} Ha; Delta(E_b)/Delta(0) = {gap[-1]/gap[0]:.4f}")

# kernel properties at Tc0
xs = np.geomspace(0.5*Tc0, EB, 40); Rs = rep(xs[:, None], xs[None, :], Tc0)
assert Rs.min() > 0 and Rs.max() < 1 and np.all(np.diff(Rs, axis=0) > 0)
evL = np.linalg.eigvalsh(L(xs[:, None], xs[None, :], OM, Tc0))
assert evL.min() > -1e-10*evL.max()
r00 = rep(0.01*Tc0, 0.01*Tc0, Tc0)
assert abs(r00/(4*Tc0/OM)-1) < 1e-3
assert abs(rep(0.1, 0.25, Tc0) - 0.35/(OM+0.35)) < 1e-12
assert abs(rep(0.7, 2.0, 1.0, 1e4)*1e4/(0.7/np.tanh(0.35)+2/np.tanh(1.0))-1) < 2e-3
print(f"N dK(0,0) = {LPL*r00:.3e}, 4 T lam_pl/Om = {LPL*4*Tc0/OM:.3e}")
for e in (node, 0.1, EB):
    print(f"N dK(0,{e:.4f} Ha) = {LPL*rep(0.01*Tc0, e, Tc0):.4f}")
print(f"N dK(E_b,E_b) = {LPL*rep(EB, EB, Tc0):.4f}")

# slope: finite difference, quadratic form in blocks, imaginary-time quadrature
R = rep(x[:, None], x[None, :], Tc0); p = chi*(sg > 0); m = chi*(sg < 0)
spp, smm, spm = -p @ R @ p, -m @ R @ m, -2*p @ R @ m
s_fd = (solve(Tc0, g, lpl=1e-4)[0]-solve(Tc0, g, lpl=-1e-4)[0])/2e-4
Phi = lambda t: ((np.exp(-np.outer(t, x))-np.exp(-np.outer(1/Tc0-t, x)))/-np.expm1(-x/Tc0)) @ chi
tau, wt = gauss(0, 60/OM, 200); S = chi.sum()
Dt = (np.exp(-OM*tau)+np.exp(-OM*(1/Tc0-tau)))/-np.expm1(-OM/Tc0)
slope = OM*np.sum(wt*Dt*(Phi(tau)**2-S**2))
assert abs(slope/s_fd-1) < 1e-5 and abs((spp+smm+spm)/s_fd-1) < 1e-5
assert spp < 0 and smm < 0 and spm > 0 and slope > 0
assert S > 0 and np.all(Phi(np.linspace(0.01, 10, 200)/OM) > S)
print(f"dLam/dlam_pl: finite diff {s_fd:.6f}, tau integral {slope:.6f}")
print(f"blocks: ++ {spp:.6f}, -- {smm:.6f}, +- {spm:.6f}")
print(f"Phi(0) = {S:.4f}; parts + {p.sum():.4f}, - {m.sum():.4f}")
for k, v in zip((0.5, 1, 3), Phi(np.array([0.5, 1, 3])/OM)):
    print(f"Phi({k}/Om)/Phi(0) = {v/S:.4f}")
dT = (solve(Tc0*np.exp(1e-4), g)[0]-solve(Tc0*np.exp(-1e-4), g)[0])/2e-4
lin, act = 0.002*slope/-dT, np.log(Tc(g, lpl=0.002)/Tc0)
assert dT < 0 and abs(lin/act-1) < 1e-2   # second order in lam_pl
print(f"dLam/dlnT = {dT:.5f}; lam_pl=0.002: dlnTc linear {lin:.4e}, solved {act:.4e}")
for l in (0.1, LPL, 2.0):
    lam_top = solve(Tc0, g, lpl=l)[0]
    assert lam_top > 1 + l*slope
    print(f"lam_pl={l}: Lam(Tc0) = {lam_top:.5f}, lower bound {1+l*slope:.5f}")

# full solutions and controls
T_pl, T_x, T_s = Tc(g, lpl=LPL), Tc(g, lpl=LPL, block=-1), Tc(g, lpl=LPL, block=1)
T_st = Tc(g, mu=MU+LPL)
assert T_x > T_pl > Tc0 > T_s and T_st < Tc0
show("with plasmon kernel", T_pl); print(f"ratio Tc/Tc0 = {T_pl/Tc0:.4f}")
gp = solve(T_pl, g, lpl=LPL)[2]
assert gp[-1]/gp[0] < gap[-1]/gap[0]
print(f"with plasmon: Delta(E_b)/Delta(0) = {gp[-1]/gp[0]:.4f}")
show("opposite-sign blocks only", T_x); show("same-sign blocks only", T_s)
show("static mu+lam_pl", T_st)

@lru_cache(None)
def state(mu):
    T = Tc(g, mu=mu)
    return (T,) + solve(T, g, mu=mu)[1:]
def slope_at(mu, Om):
    T, c, _ = state(mu)
    return -c @ rep(x[:, None], x[None, :], T, Om) @ c
Tn, _, gn = state(0.0); Tn1 = Tc(g, mu=0.0, lpl=0.01)
assert np.all(gn > 0) and slope_at(0.0, OM) < 0 and Tn1 < Tn
show("mu=0", Tn); print(f"mu=0 slope = {slope_at(0.0, OM):.6f}")
print(f"mu=0: Tc ratio {Tn1/Tn:.5f} at lam_pl=0.01, {Tc(g, mu=0.0, lpl=LPL)/Tn:.5f} at {LPL}")
mu_c = brentq(slope_at, 0.0, MU, args=(OM,), xtol=1e-7)
mu_big = brentq(slope_at, 0.0, MU, args=(100*EB,), xtol=1e-7)
mu_int = brentq(lambda mu: dx @ state(mu)[2], 0.0, MU, xtol=1e-7)
assert abs(mu_big/mu_int-1) < 2e-2        # corrections ~ E_b/Om
print(f"threshold mu: Om={OM} Ha {mu_c:.5f}; Om={100*EB:.0f} Ha {mu_big:.5f}")
print(f"mu where int Delta dxi = 0: {mu_int:.5f}")

# omitted mass term: low-frequency Migdal Z-1 of the pole by Matsubara sum, and the
# effect of that value applied as a constant at all energies
Tz = 1e-3; wm = np.pi*Tz*(2*np.arange(-100000, 100000)+1); w0 = np.pi*Tz
Z_sum = Tz/w0*np.sum(LPL*OM**2/((w0-wm)**2+OM**2)*2*np.arctan(EB/wm))
Z_cf = LPL*EB/(EB+OM)
assert abs(Z_sum/Z_cf-1) < 1e-2           # finite T/Om
dZc = brentq(lambda z: solve(Tc0, g, lpl=LPL, dZ=z)[0]-1, 0, 2)
T_z = Tc(g, lpl=LPL, dZ=Z_cf)
assert T_z < T_pl and abs(Tc(g, lpl=LPL, dZ=dZc)/Tc0-1) < 1e-6
print(f"Migdal Z_pl: sum at T={Tz} Ha {Z_sum:.4f}, formula {Z_cf:.4f}")
print(f"constant dZ cancelling the gain = {dZc:.4f}")
show("plasmon kernel + constant Migdal Z_pl", T_z)
print("finished without a failed check")
```

It prints:

```
RPA rs=3 bohr: wp=0.3333 Ha, pole-form rel. error at q=0.02kF 1.2e-03
Matsubara vs sinh form, rel. error 3.3e-08; vs I form 3.3e-08
T=1,W0=0.4,a=3.0,Om=20.0,xi=(1.3, -4.1): K from F 0.4755468, formula 0.4755468
inputs: E_b=0.4 Ha, w_ph=0.001 Ha, lambda=0.6, mu=0.3, Om=0.3 Ha, lam_pl=0.5
static Coulomb only: Tc = 8.48284e-06 Ha = 2.679 K
gap node at 0.00280 Ha; Delta(E_b)/Delta(0) = -0.6268
N dK(0,0) = 5.655e-05, 4 T lam_pl/Om = 5.655e-05
N dK(0,0.0028 Ha) = 0.0047
N dK(0,0.1000 Ha) = 0.1250
N dK(0,0.4000 Ha) = 0.2857
N dK(E_b,E_b) = 0.3636
dLam/dlam_pl: finite diff 0.334557, tau integral 0.334557
blocks: ++ -0.004086, -- -0.274511, +- 0.613154
Phi(0) = 0.7777; parts + 1.6587, - -0.8810
Phi(0.5/Om)/Phi(0) = 1.1608
Phi(1/Om)/Phi(0) = 1.2784
Phi(3/Om)/Phi(0) = 1.5378
dLam/dlnT = -0.22896; lam_pl=0.002: dlnTc linear 2.9224e-03, solved 2.9238e-03
lam_pl=0.1: Lam(Tc0) = 1.03494, lower bound 1.03346
lam_pl=0.5: Lam(Tc0) = 1.20436, lower bound 1.16728
lam_pl=2.0: Lam(Tc0) = 2.14768, lower bound 1.66911
with plasmon kernel: Tc = 1.91402e-05 Ha = 6.044 K
ratio Tc/Tc0 = 2.2563
with plasmon: Delta(E_b)/Delta(0) = -1.1216
opposite-sign blocks only: Tc = 4.00598e-05 Ha = 12.650 K
same-sign blocks only: Tc = 5.37651e-06 Ha = 1.698 K
static mu+lam_pl: Tc = 4.13839e-06 Ha = 1.307 K
mu=0: Tc = 4.17156e-05 Ha = 13.173 K
mu=0 slope = -0.063106
mu=0: Tc ratio 0.99853 at lam_pl=0.01, 1.46250 at 0.5
threshold mu: Om=0.3 Ha 0.01030; Om=40 Ha 0.00773
mu where int Delta dxi = 0: 0.00771
Migdal Z_pl: sum at T=0.001 Ha 0.2857, formula 0.2857
constant dZ cancelling the gain = 0.2830
plasmon kernel + constant Migdal Z_pl: Tc = 8.41812e-06 Ha = 2.658 K
finished without a failed check
```
